# The self-energy pole of a particle-hole symmetric Mott insulator

A dynamical mean-field (DMFT) calculation of a Mott insulator often delivers the self-energy $\Sigma$ at imaginary frequencies, while the spectrum is wanted at real ones. Before continuing $\Sigma$, one must decide whether to treat it as a smooth function near zero frequency or to split off a pole $r/z$ first. The choice matters. In the paramagnetic state at particle-hole symmetry the self-energy, measured from its Hartree value, is odd in the complex frequency $z$; if it is taken to be analytic at $z=0$, it vanishes there. The lattice then has its bare density of states at the chemical potential, and if that is nonzero the insulator has been turned into a metal. The pole must be kept, and its weight $r$ can be read from the local spectrum.

## 1. One site

Take the single-band Hubbard model at half filling, with $\mu=U/2$ and frequencies measured from $\mu$. Up to a constant, the interaction and the chemical potential combine into

$$H_U=U\left(n_\uparrow-\tfrac12\right)\left(n_\downarrow-\tfrac12\right).$$

On an isolated site the states $|\uparrow\rangle$ and $|\downarrow\rangle$ have energy $-U/4$; the empty and doubly occupied states have $+U/4$. Adding or removing an electron costs $U/2$.

In the state $|\uparrow\rangle$ an up electron can be removed but not added, so $G_\uparrow=1/(z+U/2)$. In $|\downarrow\rangle$ it can be added but not removed, so $G_\uparrow=1/(z-U/2)$. The paramagnet is the equal mixture of the two, which is also the zero-temperature limit of the thermal ensemble without a field:

$$G(z)=\frac12\left[\frac1{z+U/2}+\frac1{z-U/2}\right]=\frac{z}{z^2-U^2/4}.$$

Write $S=\Sigma-U/2$. On one site $G=1/(z+\mu-\Sigma)=1/(z-S)$, hence

$$S(z)=z-\frac1{G(z)}=z-\left(z-\frac{U^2}{4z}\right)=\frac{U^2}{4z}.$$

The numerator of $G$ vanishes at $z=0$, and the inverse turns that zero into a pole. The spectrum consists of two lines of weight $1/2$ at $\pm U/2$, so $\int A(\omega)/\omega^2\,d\omega=4/U^2$, the inverse of the residue.

The spin average is essential. In the polarized state $|\uparrow\rangle$ alone, $S_\uparrow=z-(z+U/2)=-U/2$, a constant without a pole.

## 2. Any even spectrum with a gap

Let $A(\omega)$ be the local spectral function per spin, with $\int A\,d\omega=1$ and

$$G(z)=\int\frac{A(\omega)}{z-\omega}\,d\omega .$$

Assume zero temperature and a gap, $A(\omega)=0$ for $|\omega|<g$.

Particle-hole symmetry exchanges $c_{i\sigma}$ and $c^\dagger_{i\sigma}$, with a sign that alternates between the two sublattices. Addition and removal are interchanged, so $\omega\to-\omega$. The same operation reverses the magnetization, because an occupied up state becomes an empty one. It therefore relates $A_\sigma(\omega)$ in one state to $A_\sigma(-\omega)$ in the state with reversed moment. In the spin-symmetric mixture the two coincide, and $A(\omega)=A(-\omega)$.

For $|z|<g$ expand the kernel:

$$\frac1{z-\omega}=-\frac1\omega\,\frac1{1-z/\omega}=-\frac1\omega-\frac z{\omega^2}-\frac{z^2}{\omega^3}-\frac{z^3}{\omega^4}-\dots$$

The terms odd in $\omega$ integrate to zero, leaving

$$G(z)=-Mz-M_4z^3-\dots,\qquad M=\int\frac{A}{\omega^2}\,d\omega,\quad M_4=\int\frac{A}{\omega^4}\,d\omega .$$

So $G(0)=0$. At real $\omega$ in the gap,

$$G'(\omega)=-\int\frac{A(x)}{(\omega-x)^2}\,dx<0 ,$$

so $G$ decreases throughout the gap. The zero is simple, and there is no other in the gap.

Inverting the series gives

$$\frac1G=-\frac1{Mz}\,\frac1{1+M_4z^2/M+\dots}=-\frac1{Mz}+\frac{M_4}{M^2}z+\dots$$

What remains is to find out whether this pole of $1/G$ belongs to the self-energy.

## 3. Coupling the site to its surroundings

In DMFT the self-energy is local, and the site sees the rest of the lattice through a hybridization function $\Delta(z)$:

$$G=\frac1{z-\Delta-S},\qquad S=z-\Delta-\frac1G .$$

If $\Delta$ is regular at $z=0$, the pole of $-1/G$ can only appear in $S$:

$$\boxed{\,\Sigma(z)=\frac U2+\frac rz+cz+\dots,\qquad \frac1r=\int\frac{A(\omega)}{\omega^2}\,d\omega\,}$$

with $c=1-\Delta'(0)-M_4/M^2$, where $\Delta(0)=0$ by oddness. On the Bethe lattice with infinite coordination, $\Delta=t^2G$. This is regular in the gap, $\Delta'(0)=-t^2M$, and the result follows at once. For $t=0$ we have $M=4/U^2$ and $M_4=16/U^4$, so $c=1-1=0$, as on the isolated site.

### When the hybridization takes the pole

Regularity of $\Delta$ is a real condition. Take a noninteracting chain with alternating hoppings $v>w>0$. Its energies are $\pm|v+we^{ik}|$, its local spectrum is even, and it has a gap $|\omega|<v-w$. Hence $G(0)=0$, although $\Sigma=0$. Both bands carry equal local weight, so

$$M=\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,\frac1{v^2+w^2+2vw\cos k}=\frac1{\sqrt{(v^2+w^2)^2-4v^2w^2}}=\frac1{v^2-w^2}.$$

With $S=0$, the relation $\Delta=z-1/G$ puts a pole of weight $1/M=v^2-w^2$ into the hybridization.

Its origin is a zero mode that appears when the site is removed. On the side of the strong bond, the amplitudes on every second site obey $w\psi_1+v\psi_3=0$, and so on outward. They shrink by $-w/v$ per step, and normalization gives $\psi_1^2=1-w^2/v^2$. The removed site coupled to this mode with strength $v\psi_1$, so the weight is $v^2\psi_1^2=v^2-w^2$. For $v=1$, $w=0.6$ this is $0.64$, and diagonalizing a ring of 80 sites with one site removed gives $0.64000$.

An even gapped spectrum therefore does not suffice to establish a Mott pole.

### A general lattice

The condition that excludes the dimerized chain concerns the bare density of states $\rho_0(\varepsilon)$. Let there be one site per cell, and let $\rho_0$ be even, of bounded support, and continuous at zero with $\rho_0(0)>0$. The local Green function is

$$G(z)=\int\frac{\rho_0(\varepsilon)}{\zeta-\varepsilon}\,d\varepsilon,\qquad \zeta=z-S(z).$$

Set $z=iy$ with $y>0$. Oddness makes $S(iy)$ imaginary and causality makes its imaginary part non-positive, so $\zeta=i\eta$ with $\eta\ge y$. The part of the integrand odd in $\varepsilon$ drops out:

$$G(iy)=-i f(\eta),\qquad f(\eta)=\int\rho_0(\varepsilon)\frac{\eta}{\eta^2+\varepsilon^2}\,d\varepsilon .$$

As $\eta\to0$ the Lorentzian narrows, and $f\to\pi\rho_0(0)>0$. At every finite $\eta>0$, $f$ is positive and continuous. It is thus bounded away from zero on any interval $0<\eta\le R$. But section 2 says $|G(iy)|\to0$ as $y\to0$, so $\eta$ must go to infinity: the self-energy diverges. In the dimerized chain $\rho_0(0)=0$, $f$ vanishes at $\eta\to0$, and no divergence is needed.

With $\zeta$ large, let $m_2=\int\rho_0\varepsilon^2d\varepsilon$. Then

$$G=\frac1\zeta+\frac{m_2}{\zeta^3}+\dots\;\Rightarrow\;\frac1G=\zeta-\frac{m_2}\zeta+\dots\;\Rightarrow\;\zeta=\frac1G+m_2G+O(G^3).$$

Since $S=z-\zeta$,

$$S=z-\frac1G-m_2G+O(G^3)=\frac1{Mz}+\left(1+m_2M-\frac{M_4}{M^2}\right)z+\dots$$

The right-hand side is analytic around $z=0$ apart from the pole, so it continues $S$ from the imaginary axis to a neighbourhood of the origin. For the Bethe lattice $m_2=t^2$, and $c$ agrees with the earlier expression.

## 4. The same pole from the equation of motion

The divergence can also be traced to the correlation function that defines the self-energy. Let $d_\sigma$ act on the impurity site, and let bath levels $\epsilon_l$ couple to it with strengths $V_l$, so that $\Delta=\sum_lV_l^2/(z-\epsilon_l)$. The commutator is

$$[d_\uparrow,H]=U\left(n_\downarrow-\tfrac12\right)d_\uparrow+\sum_lV_lc_{l\uparrow}.$$

Let $F$ be the Green function with $(n_\downarrow-\frac12)d_\uparrow$ in place of $d_\uparrow$ and with $d_\uparrow^\dagger$ unchanged. The equations of motion for $d_\uparrow$ and $c_{l\uparrow}$ are

$$zG=1+UF+\sum_lV_lG_l,\qquad (z-\epsilon_l)G_l=V_lG .$$

Eliminating $G_l$ gives $(z-\Delta)G=1+UF$. Therefore

$$S=z-\Delta-\frac1G=\frac{1+UF}{G}-\frac1G=\frac{UF}{G}.$$

At $z=0$ we have $G=0$ with $\Delta$ finite, so $0=1+UF(0)$ and $F(0)=-1/U$. The numerator stays finite; the denominator makes the pole. Its residue is $UF(0)/G'(0)=(-1)/(-M)=1/M$.

## 5. Which Green function vanishes, and what it means

Because $S$ is local, the Green function at band energy $\varepsilon$ is $G_\varepsilon=1/(z-\varepsilon-S)$. Near zero

$$G_\varepsilon=\frac{-z/r}{1+\varepsilon z/r+O(z^2)}=-\frac zr+\frac{\varepsilon z^2}{r^2}+\dots$$

Every momentum thus has a zero at $\omega=0$ with the same slope, even though $A_\varepsilon$ is not even for $\varepsilon\ne0$. Comparison with the series of section 2 gives $\int A_\varepsilon/\omega\,d\omega=0$ and $\int A_\varepsilon/\omega^2\,d\omega=1/r$. This is a property of the local self-energy. A momentum-dependent one is outside the argument.

A zero of $G$ is not an excitation: there is no spectral weight at $\omega=0$. Removal and addition processes contribute to $G$ with opposite signs and cancel there. The pole's effect on the bands is seen by keeping $S=r/z$ alone. Poles of $G_\varepsilon$ then satisfy $\omega^2-\varepsilon\omega-r=0$, or

$$\omega_\pm=\frac{\varepsilon\pm\sqrt{\varepsilon^2+4r}}2 .$$

One band has become two, separated by a gap. This truncation keeps the value of $M$, but not the detailed shape of the spectrum.

Two bounds limit $r$. Since $\omega^2\ge g^2$ wherever $A\ne0$, $M\le1/g^2$ and $r\ge g^2$. The Cauchy–Schwarz inequality gives $1=(\int A)^2\le M\int A\omega^2$, so $r\le\int A\omega^2$. That moment is the expectation value of the anticommutator of $[d_\uparrow,H]$ with its adjoint. The interaction part contributes $U^2(n_\downarrow-\frac12)^2=U^2/4$, the hopping part $m_2$, and the cross terms vanish. Thus

$$g^2\le r\le\frac{U^2}4+m_2 .$$

## 6. A Bethe lattice in numbers

Take a semicircular $\rho_0$ of half-bandwidth $D$, with $t=D/2$ and $m_2=t^2=0.25D^2$. The impurity model has four bath levels at $\pm e_1,\pm e_2$ and is solved by exact diagonalization. Its ground state is a spin doublet, over which $G$ and $F$ are averaged. The bath is refitted to $t^2G$ on the imaginary axis until it stops changing.

The finite bath replaces the continuous Hubbard bands by discrete lines. At $U=4D$, the lattice $G$ built from the impurity self-energy differs from the impurity $G$ by up to $3.2\times10^{-6}D^{-1}$ for imaginary frequencies between $0.05D$ and $12D$. This measures self-consistency there, not the accuracy of the real-frequency line shape.

The residue is found in two ways: from $M$, summed over the lines of $A$, and from $r=(2\pi i)^{-1}\oint S\,dz$ on a circle of radius $0.3D$, with $S=UF/G$. The $G$ in this denominator is summed from the same lines of $A$, so the contour value is $UF(0)/(-M)$; the agreement of the two columns tests $UF(0)=-1$, with $F$ computed from its own matrix elements. It is only a weak test of $G(0)=0$, since a small displacement of the zero barely separates the columns; evaluated directly, $|G(0)|$ is below $10^{-9}D^{-1}$.

| $U/D$ | $MD^2$ | $1/(MD^2)$ | contour $r/D^2$ | $4r/U^2$ |
|---|---|---|---|---|
| 3 | 0.7197 | 1.389 | 1.389 | 0.618 |
| 4 | 0.3125 | 3.200 | 3.200 | 0.800 |
| 6 | 0.1215 | 8.230 | 8.230 | 0.914 |

These are values for one four-level bath, fitted as described. An eight-level bath chosen to match moments of $A$ gives $r=1.388D^2$ at $U=3D$, lower by about $0.002D^2$, so the last digit of that row is not converged; at $U=4D$ and $6D$ it moves $r$ by less than $0.001D^2$. At $U=4D$ the lowest line of this discrete spectrum is at $g=1.184D$, and the bounds read $1.40\le3.20\le4.25$ in units of $D^2$. This $g$ belongs to the finite bath and moves down as levels are added, so it should not be read as the half-gap of the lattice.

The fitted bath has $e_1=1.303D$, $V_1=0.195D$, $e_2=2.288D$ and $V_2=0.294D$, each coupling occurring at both signs of the energy. Hence

$$-\Delta'(0)=2\left(\frac{0.195^2}{1.303^2}+\frac{0.294^2}{2.288^2}\right)\approx0.078,$$

which agrees with $t^2M=0.25\times0.3125=0.078$. The contour integral of $S/z^2$ gives $c=-0.286$.

At $\omega=0.1D$ the leading terms predict $G\approx-M\omega=-0.0312D^{-1}$; the full value is $-0.0314D^{-1}$. For the self-energy, $r/\omega+c\omega=32.004D-0.029D=31.975D$, and the full value is $31.975D$. The equation-of-motion numerator has $F(0)=-0.250D^{-1}=-1/U$.

In one polarized member of the doublet, $G_\uparrow(0)=0.528D^{-1}$ and $G_\downarrow(0)=-0.528D^{-1}$. Neither vanishes, so neither spin's self-energy has a pole at zero. The average does vanish.

### Approach to the atomic value

The residue lies below $U^2/4$, although the upper bound lies above it. To see how this can happen at large $U$, write $|\omega|=U/2+x$ and assume $|x|\ll U$ over the whole spectrum. With angle brackets for averages over $A$, the second moment gives

$$U\langle x\rangle+\langle x^2\rangle=t^2 .$$

Expanding $1/\omega^2$ to second order and inserting $\langle x\rangle$,

$$M\approx\frac4{U^2}\left(1-\frac{4\langle x\rangle}U+\frac{12\langle x^2\rangle}{U^2}\right)=\frac4{U^2}\left(1-\frac{4t^2}{U^2}+\frac{16\langle x^2\rangle}{U^2}\right),$$

$$r\approx\frac{U^2}4+t^2-4\langle x^2\rangle .$$

Spreading a Hubbard band raises $M$ in two ways. The part near the gap gains more in $1/\omega^2$ than the far part loses, which gives 12 of the coefficient 16. The remaining 4 arises because, at fixed second moment, a wider band has its centre closer to the gap, $\langle x\rangle=(t^2-\langle x^2\rangle)/U$. With the four-level bath the computed $(U^2/4-r)/t^2$ is $3.44$, $3.20$ and $3.08$ for $U/D=3,4,6$. A limit of 3 would correspond to $\langle x^2\rangle=t^2$, the variance of the bare band. The numbers suggest this limit, but it remains a conjecture here. At these $U$ the second-order formula is only approximate: with an eight-level bath $\langle x^2\rangle/t^2$ is $1.04$, $1.02$ and $1.01$, for which it gives $3.16$, $3.07$ and $3.03$, so most of the excess over 3 comes from higher orders in $x/U$.

## 7. Moving away from the symmetric point

Without particle-hole symmetry, $G$ still decreases through the gap, but it need not cross zero there. If it does, at $\omega_0$, then $G\approx-(z-\omega_0)\int A/(\omega-\omega_0)^2d\omega$. Provided $\Delta$ is regular at $\omega_0$, the self-energy has a pole there with residue

$$r_0=\left[\int\frac{A(\omega)}{(\omega-\omega_0)^2}\,d\omega\right]^{-1}.$$

On an isolated site, $\mu=U/2+\delta$ with $|\delta|<U/2$ replaces $z$ by $z+\delta$ and moves the zero to $-\delta$. For the $U=4D$ impurity with $\delta=0.5D$ and the bath held fixed, the zero is at $-0.415D$ and the residue is $3.03D^2$. This is an impurity result, not a new self-consistent lattice solution.

The derivation also used the gap. If instead $A(0)>0$, then $G(i0^+)=-i\pi A(0)$ at particle-hole symmetry. On the Bethe lattice

$$S(i0^+)=-t^2G-\frac1G=i\pi t^2A(0)-\frac{i}{\pi A(0)},$$

which is finite, so there is no pole. It is large when $A(0)$ is small, and it vanishes at $A(0)=1/(\pi t)$, the noninteracting value.

For the decision at the start, compute $M$ from the gapped local spectrum, or from $-\mathrm{Im}\,G(iy)/y$ as $y\to0$. At finite $y$ this ratio is $M-M_4y^2+\dots$, so it must be extrapolated to $y=0$; an error in $M$ leaves a residual pole in the remainder. Then subtract $1/(Mz)$ from $S$, continue the regular remainder, and restore the pole afterwards. The rule holds under the conditions of the derivation: a paramagnetic, particle-hole symmetric, gapped state, a hybridization regular at zero, and a temperature far below the gap. In the dimerized chain it would subtract a pole that $S$ does not have. On Matsubara points $y=\pi T,3\pi T,\dots$ the extrapolation degrades as $T$ rises: for the $U=4D$ impurity with its bath held fixed, a linear extrapolation in $y^2$ from the two lowest points gives $r=3.200$, $3.204$ and $3.24D^2$ at $T=0.02$, $0.05$ and $0.1D$. At real frequency it contributes $-\pi r\,\delta(\omega)$ to $\mathrm{Im}\,\Sigma$, which a frequency grid can miss.
